# Why small periodic cells bias ferroelectric stripe widths: test program

```python
"""
Result under test: a periodic cell of length L permits stripe periods L/n.
Near the preferred period D0, the relaxed energy density obeys
    f(L/n) - f(D0) = f''(D0) * (L/n - D0)**2 / 2 + higher orders.

Model: f = <a P^2/2 + b P^4/4 - g (P')^2/2 + h (P'')^2/2>.
P: transverse polarization; a, b: Landau coefficients; g, h: gradient
coefficients; n: number of periods; angle brackets: spatial average.
Reduced length is k0*x, with k0 = sqrt(g/(2h)).
Reduced polarization is P*sqrt(b/e0), with e0 = h*k0^4.
Reduced energy density is f*b/e0^2.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import e as charge, k as boltzmann, epsilon_0

# Round inputs in SI units, in the rough regime of Sn2P2Se6.
a, b, g, h = 2.0e7, 4.0e9, 3.0e-10, 4.0e-28
temperature = 210.0
k0 = np.sqrt(g / (2 * h))
e0 = h * k0**4
ALPHA = a / e0
length_nm = 1e9 / k0
density_SI = e0**2 / b
density_ueV = density_SI / charge * 1e-27 * 1e6
polarization_uC = np.sqrt(e0 / b) * 100

modes = np.array([1, 3, 5, 7])
points = 32
angles = 2 * np.pi * np.arange(points) / points
cosines = np.cos(np.outer(modes, angles))


def stiffness(q, alpha=ALPHA):
    return alpha - 2 * q**2 + q**4


def relaxed_stripe(period, alpha=ALPHA):
    """Return energy density, cosine amplitudes and amplitude Hessian."""
    q = 2 * np.pi / period
    lam = stiffness(modes * q, alpha)
    c = np.zeros(len(modes))
    if lam[0] >= 0:
        return 0.0, c, np.diag(lam / 2)
    c[0] = np.sqrt(-4 * lam[0] / 3)
    for _ in range(50):
        p = c @ cosines
        gradient = lam * c / 2 + cosines @ p**3 / points
        hessian = np.diag(lam / 2) + 3 * (cosines * p**2) @ cosines.T / points
        step = np.linalg.solve(hessian, gradient)
        c = c - step
        if np.max(np.abs(step)) < 1e-13:
            break
    p = c @ cosines
    gradient = lam * c / 2 + cosines @ p**3 / points
    assert np.max(np.abs(gradient)) < 1e-10
    hessian = np.diag(lam / 2) + 3 * (cosines * p**2) @ cosines.T / points
    energy = np.sum(lam * c**2) / 4 + np.mean(p**4) / 4
    return energy, c, hessian


def energy(period, alpha=ALPHA):
    return relaxed_stripe(period, alpha)[0]


def period_force(period, alpha=ALPHA):
    c = relaxed_stripe(period, alpha)[1]
    mq = modes * 2 * np.pi / period
    return np.sum(c**2 * (mq**2 - mq**4)) / period


def preferred_period(alpha=ALPHA):
    return brentq(lambda d: period_force(d, alpha),
                  0.9 * 2 * np.pi, 1.1 * 2 * np.pi, xtol=1e-12)


# Preferred period: force balance against direct energy minimization.
D0 = preferred_period()
direct = minimize_scalar(energy, bounds=(0.85 * D0, 1.2 * D0),
                         method="bounded", options={"xatol": 1e-10})
assert abs(direct.x / D0 - 1) < 1e-5
f0, c0, H0 = relaxed_stripe(D0)

# The period derivative is also checked away from equilibrium.
trial, dd = 1.12 * D0, 1e-4 * D0
numeric_force = (energy(trial + dd) - energy(trial - dd)) / (2 * dd)
assert abs(numeric_force / period_force(trial) - 1) < 1e-5

# Curvature: analytic profile response against finite differences.
mq0 = modes * 2 * np.pi / D0
slope_sq = np.sum(c0**2 * mq0**2) / 2
bend_sq = np.sum(c0**2 * mq0**4) / 2
fixed_curvature = (-6 * slope_sq + 10 * bend_sq) / D0**2
mixed = 2 * c0 * (mq0**2 - mq0**4) / D0
relaxation = mixed @ np.linalg.solve(H0, mixed)
curvature = fixed_curvature - relaxation
dd = 0.005 * D0
numeric_curvature = (-energy(D0 + 2*dd) + 16*energy(D0 + dd) - 30*f0
                     + 16*energy(D0 - dd) - energy(D0 - 2*dd)) / (12*dd**2)
assert curvature > 0
assert abs(numeric_curvature / curvature - 1) < 1e-5
assert abs(fixed_curvature / numeric_curvature - 1) > 1e-3


def excess(relative_mismatch):
    return energy(D0 * (1 + relative_mismatch)) - f0


def quadratic(relative_mismatch):
    return curvature * (D0 * relative_mismatch)**2 / 2


exponents = []
for sign in (-1, 1):
    exponent = np.log2(excess(sign * 0.002) / excess(sign * 0.001))
    exponents.append(exponent)
    assert abs(exponent - 2) < 0.02
    assert abs(excess(sign * 0.001) / quadratic(sign * 0.001) - 1) < 0.01

# Energy per period has a linear term at D0.
dd = 1e-3 * D0
per_period_slope = ((D0+dd)*energy(D0+dd) - (D0-dd)*energy(D0-dd)) / (2*dd)
assert abs(per_period_slope / f0 - 1) < 1e-3

# Crossovers between neighbouring counts and their large-cell limit.
crossovers = []
for n in range(1, 9):
    L = brentq(lambda x: energy(x/n) - energy(x/(n+1)), n*D0, (n+1)*D0)
    harmonic_L = D0 * np.sqrt((n**2 + (n+1)**2) / 2)
    assert abs(L / harmonic_L - 1) < 5e-3
    error = energy(L/n) - f0
    crossovers.append((n, L, error, error / (curvature*D0**4/(8*L**2))))
assert abs(crossovers[-1][3] - 1) < 0.03
assert abs(crossovers[-1][3] - 1) < abs(crossovers[0][3] - 1)


def noise_runs(L, grid, runs, seed):
    """Relax small random fields by gradient flow in the whole cell."""
    rng = np.random.default_rng(seed)
    p = 0.01 * rng.standard_normal((runs, grid))
    q = 2 * np.pi * np.arange(grid//2 + 1) / L
    lam = stiffness(q)
    dt = 0.2
    for _ in range(3000):
        transform = np.fft.rfft(p, axis=1)
        cubic = np.fft.rfft(p**3, axis=1)
        p = np.fft.irfft((transform/dt - cubic)/(1/dt + lam), n=grid, axis=1)
    transform = np.fft.rfft(p, axis=1)
    linear = np.fft.irfft(lam * transform, n=grid, axis=1)
    energies = np.mean(p*linear/2 + p**4/4, axis=1)
    return p, np.argmax(np.abs(transform), axis=1), energies


def lowest_hessian_eigenvalue(L, n, grid=128):
    """Include all grid perturbations, even those that change the count."""
    c = relaxed_stripe(L/n)[1]
    phase = 2 * np.pi * n * np.arange(grid) / grid
    p = c @ np.cos(np.outer(modes, phase))
    q = 2 * np.pi * np.fft.fftfreq(grid, d=L/grid)
    kernel = np.fft.ifft(stiffness(q)).real
    index = (np.arange(grid)[:, None] - np.arange(grid)[None, :]) % grid
    return np.linalg.eigvalsh(kernel[index] + np.diag(3*p**2))[0]


L_long = 6.4 * D0
eigenvalues = {n: lowest_hessian_eigenvalue(L_long, n) for n in range(4, 9)
               if energy(L_long/n) < 0}
stable = [n for n, value in eigenvalues.items() if value > -1e-6]
assert 6 in stable and 7 in stable
p_long, counts_long, energies_long = noise_runs(L_long, 128, 40, 1)
for n, value in zip(counts_long, energies_long):
    assert int(n) in stable
    assert abs(value / energy(L_long/n) - 1) < 1e-5
best_long = min(range(1, 12), key=lambda n: energy(L_long/n))
assert np.any(counts_long != best_long)
p_short, counts_short, energies_short = noise_runs(1.4*D0, 32, 20, 2)
assert np.all(counts_short == 1)
assert np.allclose(energies_short, energy(1.4*D0), rtol=1e-6, atol=0)
p_tiny, _, _ = noise_runs(0.7*D0, 32, 20, 3)
assert np.max(np.abs(p_tiny)) < 1e-8

# Shortest cell that supports a stripe, from loss of linear instability.
minimum_L = 2*np.pi / np.sqrt(1 + np.sqrt(1 - ALPHA))
assert energy(0.999*minimum_L) == 0 and energy(1.001*minimum_L) < 0

# Rough sizes of omitted effects.
D0_nm = D0 * length_nm
thermal_meV = boltzmann * temperature / charge * 1000
side_nm = 10.0
gap_meV = ((energy(L_long/7) - energy(L_long/6)) * density_ueV
           * L_long * length_nm * side_nm**2 / 1000)
block_meV = -f0 * density_ueV * D0_nm**3 / 1000
a_slope, warming = 1.6e6, 5.0
warm_alpha = ALPHA + a_slope * warming / e0
warm_D0 = preferred_period(warm_alpha)
warm_ratio = energy(warm_D0, warm_alpha) / f0
tilt_deg, background = 1.0, 10.0
tilt_alpha = ALPHA + np.sin(np.deg2rad(tilt_deg))**2/(epsilon_0*background*e0)
tilt_ratio = energy(preferred_period(tilt_alpha), tilt_alpha) / f0
lattice_nm = 0.7
lock_ratio = excess(lattice_nm/(2*D0_nm)) / -f0
elastic, electrostriction = 5.0e10, 0.05
strain_ratio = 2 * elastic * electrostriction**2 / b
sixth = 5.0e10
P_SI = (c0 @ cosines) * np.sqrt(e0/b)
sixth_ratio = sixth * np.mean(P_SI**6) / 6 / (-f0*density_SI)

print(f"Input a = {a:.2e} V m/C; b = {b:.2e} V m^5/C^3")
print(f"Input g = {g:.2e} V m^3/C; h = {h:.2e} V m^5/C")
print(f"Preferred period D0 = {D0_nm:.3f} nm; width = {D0_nm/2:.3f} nm")
print(f"Peak polarization = {np.max(c0@cosines)*polarization_uC:.2f} uC/cm2")
print(f"Third/first harmonic amplitude = {abs(c0[1]/c0[0]):.5f}")
print(f"Minimum energy density = {f0*density_ueV:.2f} ueV/nm3")
print(f"Curvature = {curvature*density_ueV/length_nm**2:.3f} ueV/nm5")
print(f"Curvature lowered by profile response = {100*relaxation/fixed_curvature:.3f} %")
print(f"Error exponents, compressed/stretched = {exponents[0]:.4f}/{exponents[1]:.4f}")
print("Mismatch %, actual error, quadratic error (ueV/nm3):")
for m in (-0.20, -0.10, -0.05, -0.01, 0.01, 0.05, 0.10, 0.20, 0.40):
    print(f"  {100*m:+.0f}, {excess(m)*density_ueV:.3f}, {quadratic(m)*density_ueV:.3f}")
print(f"Shortest cell with stripes = {minimum_L*length_nm:.3f} nm")
print("L/D0, L (nm), best n, width (nm), error (ueV/nm3):")
for ratio in (0.8, 1.0, 1.4, 1.7, 2.5, 6.4):
    L = ratio * D0
    n = min(range(1, 12), key=lambda j: energy(L/j))
    print(f"  {ratio:.1f}, {L*length_nm:.2f}, {n}, {L*length_nm/(2*n):.3f}, "
          f"{(energy(L/n)-f0)*density_ueV:.3f}")
print("Crossover n to n+1, L/D0, error (ueV/nm3), error/large-L law:")
for n, L, error, ratio in (crossovers[i] for i in (0, 1, 3, 7)):
    print(f"  {n} to {n+1}, {L/D0:.4f}, {error*density_ueV:.3f}, {ratio:.4f}")
print(f"Locally stable counts at L/D0 = 6.4: {stable}")
print("From noise at L/D0 = 6.4: n, runs, width (nm), error (ueV/nm3):")
for n in np.unique(counts_long):
    print(f"  {n}, {np.sum(counts_long==n)}, {L_long*length_nm/(2*n):.3f}, "
          f"{(energy(L_long/n)-f0)*density_ueV:.3f}")
print(f"From noise at L/D0 = 1.4: n=1 in {np.sum(counts_short==1)} of {len(counts_short)} runs")
print(f"From noise at L/D0 = 0.7: largest |P| = {np.max(np.abs(p_tiny))*polarization_uC:.1e} uC/cm2")
print(f"Thermal energy at {temperature:.0f} K = {thermal_meV:.2f} meV")
print(f"n=7 minus n=6, {side_nm:.0f} nm square section = {gap_meV:.1f} meV")
print(f"Stripe energy gain in volume D0^3 = {block_meV:.1f} meV")
print(f"Rough da/dT = {a_slope:.1e} V m/(C K); warming = {warming:.0f} K")
print(f"Warming: period {100*(warm_D0/D0-1):+.4f} %, energy gain {100*(warm_ratio-1):+.1f} %")
print(f"Tilt {tilt_deg:.0f} deg, permittivity {background:.0f}: energy gain {100*(tilt_ratio-1):+.1f} %")
print(f"Half-lattice shift {lattice_nm/2:.2f} nm: error/energy gain = {100*lock_ratio:.2f} %")
print(f"Rough elastic modulus {elastic/1e9:.0f} GPa; Q = {electrostriction:.2f} m4/C2")
print(f"Electrostrictive change of b, rough scale = {100*strain_ratio:.1f} %")
print(f"Rough sixth-order coefficient = {sixth:.1e} V m^9/C^5")
print(f"Sixth-order energy / stripe energy gain = {100*sixth_ratio:.1f} %")
print("PASS")
```

It prints:

```
Input a = 2.00e+07 V m/C; b = 4.00e+09 V m^5/C^3
Input g = 3.00e-10 V m^3/C; h = 4.00e-28 V m^5/C
Preferred period D0 = 10.265 nm; width = 5.132 nm
Peak polarization = 10.97 uC/cm2
Third/first harmonic amplitude = 0.00334
Minimum energy density = -342.50 ueV/nm3
Curvature = 80.451 ueV/nm5
Curvature lowered by profile response = 0.358 %
Error exponents, compressed/stretched = 2.0043/1.9957
Mismatch %, actual error, quadratic error (ueV/nm3):
  -20, 253.153, 169.527
  -10, 55.808, 42.382
  -5, 12.253, 10.595
  -1, 0.437, 0.424
  +1, 0.411, 0.424
  +5, 9.098, 10.595
  +10, 31.177, 42.382
  +20, 91.814, 169.527
  +40, 207.162, 678.107
Shortest cell with stripes = 7.642 nm
L/D0, L (nm), best n, width (nm), error (ueV/nm3):
  0.8, 8.21, 1, 4.106, 253.153
  1.0, 10.26, 1, 5.132, 0.000
  1.4, 14.37, 1, 7.185, 207.162
  1.7, 17.45, 2, 4.362, 138.440
  2.5, 25.66, 2, 6.415, 123.609
  6.4, 65.69, 6, 5.474, 15.363
Crossover n to n+1, L/D0, error (ueV/nm3), error/large-L law:
  1 to 2, 1.5809, 275.406, 0.6497
  2 to 3, 2.5494, 138.843, 0.8517
  4 to 5, 4.5276, 49.156, 0.9511
  8 to 9, 8.5147, 14.410, 0.9860
Locally stable counts at L/D0 = 6.4: [5, 6, 7]
From noise at L/D0 = 6.4: n, runs, width (nm), error (ueV/nm3):
  6, 30, 5.474, 15.363
  7, 10, 4.692, 39.601
From noise at L/D0 = 1.4: n=1 in 20 of 20 runs
From noise at L/D0 = 0.7: largest |P| = 1.6e-91 uC/cm2
Thermal energy at 210 K = 18.10 meV
n=7 minus n=6, 10 nm square section = 159.2 meV
Stripe energy gain in volume D0^3 = 370.4 meV
Rough da/dT = 1.6e+06 V m/(C K); warming = 5 K
Warming: period -0.0157 %, energy gain -39.3 %
Tilt 1 deg, permittivity 10: energy gain -18.1 %
Half-lattice shift 0.35 nm: error/energy gain = 1.30 %
Rough elastic modulus 50 GPa; Q = 0.05 m4/C2
Electrostrictive change of b, rough scale = 6.3 %
Rough sixth-order coefficient = 5.0e+10 V m^9/C^5
Sixth-order energy / stripe energy gain = 8.4 %
PASS
```
